# Critical core radius of a core-shell quantum dot with a hard wall: a program that tests the result

```python
"""
Core-shell quantum dot: core radius a, shell from a to 2a, hard wall at 2a.
Potential: 0 in the core, V0 in the shell; equal electron masses m.
Result under test: the ground level equals V0 at the single core radius
    a_c = x1 * hbar / sqrt(2 m V0),   tan(x1) = -x1,  pi/2 < x1 < pi.
The matching formulas are compared with a finite-element diagonalization
of the radial energy functional, which uses no matching condition.
Lengths in nm, energies in eV, masses in units of the free electron mass.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import eigsh

HB = const.hbar**2 / (2 * const.m_e) / const.e * 1e18      # eV nm^2
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9    # eV nm
GAUSS_X, GAUSS_W = np.polynomial.legendre.leggauss(3)


def fem_levels(core, outer, step, m_core, m_shell, l=0, wall=None, count=1):
    """Lowest levels and core probability of the lowest one.
    wall: height of the outer barrier above the shell edge (None = hard)."""
    n = 800
    nodes = np.concatenate([np.linspace(0, core, n + 1),
                            np.linspace(core, outer, n + 1)[1:]])
    if wall is not None:
        nodes = np.concatenate([nodes,
                                np.linspace(outer, outer + 2.0, n + 1)[1:]])
    left, right = nodes[:-1], nodes[1:]
    h = right - left
    middle = (left + right) / 2
    mass = np.where(middle < core, m_core, m_shell)
    pot = np.where(middle < core, 0.0, step)
    if wall is not None:
        mass = np.where(middle > outer, 1.0, mass)
        pot = np.where(middle > outer, step + wall, pot)
    size = len(h)
    ham = np.zeros((2, 2, size))
    norm = np.zeros((2, 2, size))
    for gx, gw in zip(GAUSS_X, GAUSS_W):
        r = middle + gx * h / 2
        w = gw * h / 2
        shape = [(right - r) / h, (r - left) / h]
        slope = [-1 / h, 1 / h]
        for i in range(2):
            for j in range(2):
                both = shape[i] * shape[j]
                norm[i, j] += w * r**2 * both
                ham[i, j] += w * (HB / mass * (r**2 * slope[i] * slope[j]
                                  + l * (l + 1) * both) + pot * r**2 * both)
    idx = np.arange(size)
    rows = np.concatenate([idx + i for i in range(2) for j in range(2)])
    cols = np.concatenate([idx + j for i in range(2) for j in range(2)])

    def assemble(parts):
        data = np.concatenate([parts[i, j] for i in range(2) for j in range(2)])
        full = coo_matrix((data, (rows, cols)), shape=(size + 1, size + 1))
        return full.tocsc()[:size, :size]       # wave vanishes at last node

    vals, vecs = eigsh(assemble(ham), k=count, M=assemble(norm),
                       sigma=0.0, which="LM")
    order = np.argsort(vals)
    wave = np.append(vecs[:, order[0]], 0.0)
    ends = [wave[:-1], wave[1:]]
    density = sum(norm[i, j] * ends[i] * ends[j]
                  for i in range(2) for j in range(2))
    return vals[order], density[middle < core].sum() / density.sum()


def fem_critical(step, m_core, m_shell, wall=None, ratio=1.0):
    """Core radius at which the computed ground level equals the step;
    ratio = shell thickness / core radius."""
    def gap(a):
        return fem_levels(a, a * (1 + ratio), step, m_core, m_shell,
                          wall=wall)[0][0] - step
    return brentq(gap, 0.8, 4.0, xtol=1e-8)


def root_xcot(c):
    """Root of x cot x = c in (0, pi), for c < 1."""
    return brentq(lambda x: x * np.cos(x) - c * np.sin(x), 1e-3, np.pi,
                  xtol=1e-14)


def matched_critical(step, m_core, m_shell, wall=None):
    """Critical core radius from matching at E = step, thickness = radius."""
    k = np.sqrt(m_core * step / HB)

    def mismatch(a):
        extra = 0.0
        if wall is not None:
            b = 2 * a
            extra = 1 / (m_shell * (np.sqrt(wall / HB) + 1 / b) - 1 / b)
        return (k * a / np.tan(k * a) - 1
                + m_core / m_shell * (1 + a / (a + extra)))
    return brentq(mismatch, 1.0 / k, (np.pi - 1e-6) / k, xtol=1e-12)


def close(p, q, tol):
    return abs(p - q) <= tol * abs(q)


# Rough inputs for colloidal II-VI core-shell dots with a small conduction-band
# step; many common shells have a much larger step and a smaller critical radius
m, V0 = 0.15, 0.30
m_heavy, wall_height, gap_core, eps_r = 0.20, 3.0, 1.8, 8.0
temperature, radius_step, step_change = 300.0, 0.3, 0.1

# Solver check: empty hard sphere, s and p levels
unit = HB / (m * 2.0**2)
x_p = brentq(lambda x: np.sin(x) - x * np.cos(x), 4.0, 4.7)
assert close(fem_levels(1, 2, 0, m, m)[0][0], unit * np.pi**2, 1e-5)
assert close(fem_levels(1, 2, 0, m, m, l=1)[0][0], unit * x_p**2, 1e-5)

# Main result
x1 = root_xcot(-1.0)
length = np.sqrt(HB / (m * V0))
a_c = x1 * length
a_fem = fem_critical(V0, m, m)
assert np.pi / 2 < x1 < np.pi
assert close(a_fem, a_c, 1e-5)
iterates = [2.0]
for _ in range(6):
    iterates.append(np.pi - np.arctan(iterates[-1]))
assert abs(iterates[-1] - x1) < 1e-4

# Second s level reaches the edge at the next root of tan x = -x
x2 = brentq(lambda x: x * np.cos(x) + np.sin(x), 1.5 * np.pi, 2 * np.pi)
a_second = x2 * length
second = fem_levels(a_second, 2 * a_second, V0, m, m, count=2)[0][1]
assert close(second, V0, 2e-5)

# Core probability and slope at the crossing
share = 3 * (2 + x1**2) / (6 + 5 * x1**2)
assert close(fem_levels(a_c, 2 * a_c, V0, m, m)[1], share, 1e-4)
slope = -2 * V0 * share / a_c


def ground(a, step=V0):
    return fem_levels(a, 2 * a, step, m, m)[0][0]


d = 0.01
assert close((ground(a_c + d) - ground(a_c - d)) / (2 * d), slope, 1e-3)

# Response to the step away from the crossing equals the shell probability
small, large = 1.5, 2.5
share_small = fem_levels(small, 2 * small, V0, m, m)[1]
share_large = fem_levels(large, 2 * large, V0, m, m)[1]
for radius, part in ((small, share_small), (large, share_large)):
    response = (ground(radius, V0 + 1e-3) - ground(radius, V0 - 1e-3)) / 2e-3
    assert close(response, 1 - part, 1e-3)
E_small, E_large = ground(small), ground(large)
assert E_small > V0 > E_large
scan = [ground(a) / V0 for a in np.linspace(1.0, 4.0, 13)]
assert np.all(np.diff(scan) < 0)

# Other shell thicknesses
x_half, x_double = root_xcot(-2.0), root_xcot(-0.5)
assert close(fem_critical(V0, m, m, ratio=0.5), x_half * length, 1e-5)
assert close(fem_critical(V0, m, m, ratio=2.0), x_double * length, 1e-5)
assert abs(root_xcot(-1e-6) - np.pi / 2) < 1e-5
assert abs(root_xcot(-1e6) - np.pi) < 1e-5

# Neglected effects on the critical radius
m_nonpar = m * (1 + V0 / gap_core)
cases = {
    "heavier shell mass": (V0, m, m_heavy, None),
    "finite outer barrier": (V0, m, m, wall_height),
    "non-parabolic core band": (V0, m_nonpar, m, None),
    "these three together": (V0, m_nonpar, m_heavy, wall_height),
    "band step lowered": (V0 - step_change, m, m, None),
    "band step raised": (V0 + step_change, m, m, None),
}
changed = {}
for name, args in cases.items():
    changed[name] = matched_critical(*args)
    assert close(fem_critical(*args), changed[name], 2e-4), name

# Electron-hole attraction, hole in the lowest state of a hard-walled core
weight = 0.5 - np.sin(2 * x1) / (4 * x1) + np.sin(x1)**2 / 3


def electron_inside(t):
    if t < 1:
        return (t / 2 - np.sin(2 * x1 * t) / (4 * x1)) / weight
    return 1 - np.sin(x1)**2 * (2 - t)**3 / 3 / weight


def hole_inside(t):
    return t - np.sin(2 * np.pi * t) / (2 * np.pi)


pair = (quad(lambda t: electron_inside(t) * hole_inside(t) / t**2, 1e-9, 1)[0]
        + quad(lambda t: electron_inside(t) / t**2, 1, 2)[0] + 0.5)
te = (np.arange(1200) + 0.5) / 600
th = (np.arange(600) + 0.5) / 600
rho_e = np.where(te < 1, np.sin(x1 * te), np.sin(x1) * (2 - te))**2
rho_e /= rho_e.sum()
rho_h = np.sin(np.pi * th)**2
rho_h /= rho_h.sum()
direct = rho_e @ (1 / np.maximum.outer(te, th)) @ rho_h
assert close(direct, pair, 1e-3)
attraction = COULOMB / (eps_r * a_c) * pair

# Size spread and temperature
E_minus, E_plus = ground(a_c - radius_step), ground(a_c + radius_step)
E_p = fem_levels(a_c, 2 * a_c, V0, m, m, l=1)[0][0]
assert E_p > V0
kT = const.k * temperature / const.e
p_ratio = 3 * np.exp(-(E_p - V0) / kT)

print(f"electron mass, core and shell (rough): {m:.2f} m_0")
print(f"band step V0 (rough): {V0:.2f} eV")
print(f"hbar^2/(2 m_0): {HB:.6f} eV nm^2")
print(f"length hbar/sqrt(2 m V0): {length:.4f} nm")
print("iterates of x -> pi - arctan x:",
      " ".join(f"{x:.5f}" for x in iterates))
print(f"root x1 of tan x = -x: {x1:.6f}")
print(f"critical core radius, formula: {a_c:.4f} nm")
print(f"critical core radius, diagonalization: {a_fem:.4f} nm")
print(f"outer radius at crossing: {2 * a_c:.4f} nm")
print(f"core probability at crossing: {share:.4f}")
print(f"slope dE/da at crossing: {slope:.4f} eV/nm")
print(f"level at a = {small} nm: {E_small:.4f} eV")
print(f"core probability at a = {small} nm: {share_small:.4f}")
print(f"level at a = {large} nm: {E_large:.4f} eV")
print(f"core probability at a = {large} nm: {share_large:.4f}")
print(f"next root x2 of tan x = -x: {x2:.6f}")
print(f"core radius, second s level at edge: {a_second:.4f} nm")
print(f"root for shell thickness a/2: {x_half:.5f}")
print(f"root for shell thickness 2a: {x_double:.5f}")
print(f"heavier shell mass (rough): {m_heavy:.2f} m_0")
print(f"outer barrier above shell edge (rough): {wall_height:.1f} eV")
print(f"core gap for non-parabolicity (rough): {gap_core:.1f} eV")
print(f"core mass at energy V0: {m_nonpar:.4f} m_0")
print(f"change of band step tried: {step_change:.1f} eV")
for name, radius in changed.items():
    print(f"critical radius, {name}: {radius:.3f} nm "
          f"({100 * (radius / a_c - 1):+.1f} %)")
print(f"relative permittivity (rough): {eps_r:.1f}")
print(f"electron-hole attraction at crossing: {attraction:.3f} eV")
print(f"radius change tried: {radius_step:.1f} nm")
print(f"level shift for smaller radius: {E_minus - V0:+.4f} eV")
print(f"level shift for larger radius: {E_plus - V0:+.4f} eV")
print(f"linear estimate of shift size: {-slope * radius_step:.4f} eV")
print(f"lowest p level at crossing: {E_p:.4f} eV")
print(f"spacing from ground to p level: {E_p - V0:.4f} eV")
print(f"thermal energy at {temperature:.0f} K: {kT:.4f} eV")
print(f"thermal population ratio p to s: {p_ratio:.2e}")
print("every check passed")
```

It prints:

```
electron mass, core and shell (rough): 0.15 m_0
band step V0 (rough): 0.30 eV
hbar^2/(2 m_0): 0.038100 eV nm^2
length hbar/sqrt(2 m V0): 0.9201 nm
iterates of x -> pi - arctan x: 2.00000 2.03444 2.02765 2.02897 2.02872 2.02877 2.02876
root x1 of tan x = -x: 2.028758
critical core radius, formula: 1.8667 nm
critical core radius, diagonalization: 1.8667 nm
outer radius at crossing: 3.7335 nm
core probability at crossing: 0.6903
slope dE/da at crossing: -0.2219 eV/nm
level at a = 1.5 nm: 0.4088 eV
core probability at a = 1.5 nm: 0.6293
level at a = 2.5 nm: 0.2011 eV
core probability at a = 2.5 nm: 0.7921
next root x2 of tan x = -x: 4.913180
core radius, second s level at edge: 4.5208 nm
root for shell thickness a/2: 2.28893
root for shell thickness 2a: 1.83660
heavier shell mass (rough): 0.20 m_0
outer barrier above shell edge (rough): 3.0 eV
core gap for non-parabolicity (rough): 1.8 eV
core mass at energy V0: 0.1750 m_0
change of band step tried: 0.1 eV
critical radius, heavier shell mass: 1.690 nm (-9.5 %)
critical radius, finite outer barrier: 1.751 nm (-6.2 %)
critical radius, non-parabolic core band: 1.815 nm (-2.8 %)
critical radius, these three together: 1.561 nm (-16.4 %)
critical radius, band step lowered: 2.286 nm (+22.5 %)
critical radius, band step raised: 1.617 nm (-13.4 %)
relative permittivity (rough): 8.0
electron-hole attraction at crossing: 0.124 eV
radius change tried: 0.3 nm
level shift for smaller radius: +0.0838 eV
level shift for larger radius: -0.0554 eV
linear estimate of shift size: 0.0666 eV
lowest p level at crossing: 0.5624 eV
spacing from ground to p level: 0.2624 eV
thermal energy at 300 K: 0.0259 eV
thermal population ratio p to s: 1.17e-04
every check passed
```
